# Electron binding at a 4H-SiC stacking fault: the shallow-well limit

A potential well of depth $V$ and width $d$, holding a particle of mass $m$, offers only one dimensionless combination of its parameters and $\hbar$,

$$g=\frac{mVd^2}{\hbar^2},$$

so the binding energy must have the form $E_b=V f(g)$. If the well is so weak that the bound wavefunction is much wider than $d$, the wavefunction is nearly constant across the well. It then responds to the area $Vd$ and not to $V$ and $d$ separately. The only energy that can be built from $m$, $\hbar$ and $Vd$ is $m(Vd)^2/\hbar^2$. Hence, in this limit,

$$E_b= C\,\frac{mV^2d^2}{\hbar^2},$$

with $C$ a pure number. The argument does not give $C$, nor does it say how small $g$ must be. Both questions matter for a stacking fault in 4H-SiC, because $g$ is not small there.

The model is as follows. A basal-plane stacking fault is a thin layer in which the stacking order of the silicon-carbon bilayers differs from that of the host. Where the fault lengthens a run of cubically stacked bilayers it resembles a thin sheet of 3C-SiC, whose conduction-band edge lies below that of 4H-SiC. Conduction electrons therefore see an attractive layer. Let $x$ run along the $c$ axis, normal to the fault, and take

$$U(x)=-V\quad (|x|<d/2),\qquad U(x)=0\quad (|x|>d/2),$$

with $V>0$ and energies counted from the host band edge. The electron is described by a slowly varying envelope function $\psi$ with one effective mass. The conduction minima of 4H-SiC lie at the M points of the Brillouin zone. The twofold screw axis along $c$ takes each M point into an equivalent point, so $c$ is a principal axis of the mass tensor. Motion along $c$ then separates from motion in the plane. With uniform masses the in-plane kinetic energy is simply added, and $m$ is the mass along $c$.

From here on the algebra is in atomic units: $\hbar=1$, masses in electron masses, lengths in bohr, energies in hartree. Then $g=mVd^2$. A bound state of energy $-E_b$, with $E_b>0$, obeys

$$-\frac{1}{2m}\psi''+U\psi=-E_b\psi .$$

Inside the well this reads $\psi''=-k^2\psi$ and outside it reads $\psi''=\kappa^2\psi$, where

$$k^2=2m(V-E_b),\qquad \kappa^2=2mE_b,\qquad k^2+\kappa^2=2mV .$$

The well is symmetric, so bound states are even or odd. The even solution is $\cos kx$ inside and proportional to $e^{-\kappa|x|}$ outside. Continuity of $\psi$ and $\psi'$ at $x=d/2$ means that $\psi'/\psi$ is continuous there: $-k\tan(kd/2)=-\kappa$, or

$$k\tan\frac{kd}{2}=\kappa .$$

To remove $\kappa$, square this and add $k^2$ to both sides:

$$k^2\left(1+\tan^2\frac{kd}{2}\right)=k^2+\kappa^2=2mV .$$

Since $1+\tan^2 z=1/\cos^2 z$, this gives $k^2=2mV\cos^2(kd/2)$. Put $z=kd/2$, multiply by $d^2/4$, and take the positive root on $0<z<\pi/2$, where both the cosine and the tangent are positive:

$$\cos z=\frac{z}{\sqrt{g/2}} .$$

On this interval the left side falls from 1 to 0 while the right side rises from 0, so there is exactly one root for every $g>0$. However weak the well, it binds. The energy follows from $E_b=V-k^2/(2m)$ and $k^2=2mV\cos^2z$:

$$E_b=V\sin^2 z .$$

This has the form $Vf(g)$ required at the start, and it holds for any depth within the model.

An odd state needs $\sin kx$ inside, and the same matching gives $-k\cot z=\kappa$. The cotangent must be negative, so $z>\pi/2$. Squaring as before gives $|\sin z|=z/\sqrt{g/2}$, which requires $z\le\sqrt{g/2}$. An odd bound state therefore exists only if $\sqrt{g/2}>\pi/2$, that is $g>\pi^2/2\approx4.93$. Below that value the even state found above is the only one, since a second even state would need $z>\pi$.

For small $g$ write $u=g/2$. The squared root equation is $z^2=u\cos^2z$. Since $\cos^2z=1-z^2+O(z^4)$ and $z^2=u$ to lowest order,

$$z^2=u-u^2+O(u^3).$$

With $\sin^2z=z^2-z^4/3+O(z^6)$ this gives

$$\sin^2z=u-u^2-\tfrac13u^2+O(u^3)=u\left(1-\tfrac43u\right)+O(u^3).$$

Replacing $u$ by $g/2$ and multiplying by $V$,

$$E_b=E_0\left[1-\frac{2g}{3}+O(g^2)\right],\qquad E_0=\frac{Vg}{2}=\frac{mV^2d^2}{2}.$$

To restore $\hbar$, use $g=mVd^2/\hbar^2$ in $E_0=Vg/2$:

$$E_0=\frac{mV^2d^2}{2\hbar^2}.$$

So $C=1/2$, and the condition for using $E_0$ is $g\ll1$.

The factor one half has a direct meaning. Integrate the wave equation across the well, treating $\psi$ as constant there and neglecting $E_b$ beside $V$. The slope changes by $-2mVd\,\psi(0)$. The decaying exponentials on the two sides require a change of $-2\kappa\psi(0)$, so $\kappa=mVd$ and $E_b=\kappa^2/(2m)=E_0$. It also follows that $\kappa d=g$ at leading order. Small $g$ is thus the same condition as a decay length $1/\kappa$ much longer than the well is wide. The electron spends only a fraction of about $g$ of its time in the well, which gives a potential energy of about $-Vg$. Half of this is paid back as kinetic energy, $+Vg/2$, and the binding $Vg/2$ is what remains.

The opposite limit shows how the formula fails. For large $g$ the line $z/\sqrt{g/2}$ is nearly flat, the root approaches $\pi/2$, and $k$ approaches $\pi/d$. Then

$$E_b\to V-\frac{\pi^2}{2md^2},$$

which is the depth less the confinement energy of a box with hard walls. At fixed $m$ and $d$ the binding now grows only linearly with $V$, whereas $E_0$ grows as $V^2$. The leading formula even exceeds the full depth $V$ once $g>2$, which no bound state can do.

The leading law can also be enclosed between two bounds, without a series. Take a real, normalized $\psi$ that vanishes at infinity. For any point $x_0$,

$$\psi(x_0)^2=2\int_{-\infty}^{x_0}\psi\psi'\,dx=-2\int_{x_0}^{\infty}\psi\psi'\,dx .$$

The average of the two expressions is at most $\int|\psi\psi'|\,dx$. By the Cauchy-Schwarz inequality this is at most $p$, where $p^2=\int\psi'^2dx$. The probability of being in the well is therefore at most $pd$, and the mean energy satisfies

$$\langle H\rangle\ge\frac{p^2}{2m}-Vdp=\frac{(p-mVd)^2}{2m}-\frac{mV^2d^2}{2}\ge-E_0 .$$

Hence $E_b\le E_0$ for every $g$: the leading formula never underestimates the binding of this well.

For the other side, use the trial function $\psi=\sqrt q\,e^{-q|x|}$ with $q=mVd$. Its kinetic energy is $q^2/(2m)=Vg/2$. Its probability of being in the well is

$$2\int_0^{d/2}q\,e^{-2qx}dx=1-e^{-qd}=1-e^{-g}.$$

The true ground-state energy is not above the trial energy, so

$$E_b\ge V(1-e^{-g})-\frac{Vg}{2}.$$

Integrating $e^{-t}\ge1-t$ from 0 to $g$ gives $1-e^{-g}\ge g-g^2/2$, and therefore

$$E_0(1-g)\le E_b\le E_0 .$$

As $g\to0$ the two bounds close on each other. For $g\ge1$ the lower one is no longer positive and says nothing useful.

The mass need not be the same inside the fault as outside. Let it be $m_{\rm in}$ inside and $m$ outside. The usual choice at such an interface is to keep $\psi$ and $\psi'$ divided by the local mass continuous, which conserves current. The matching condition becomes

$$\frac{k}{m_{\rm in}}\tan\frac{kd}{2}=\frac{\kappa}{m},\qquad k^2=2m_{\rm in}\left(V-\frac{\kappa^2}{2m}\right).$$

For a weak well $k\tan(kd/2)\approx k^2d/2+k^4d^3/24$. In the second, smaller term it is enough to put $k^2=2m_{\rm in}V$. Multiplying the matching condition by $m$,

$$\kappa\approx mVd\left[1-\frac{\kappa^2}{2mV}+\frac{m_{\rm in}Vd^2}{6}\right]
\approx mVd\left[1-\frac{mVd^2}{2}+\frac{m_{\rm in}Vd^2}{6}\right],$$

where the last form uses $\kappa\approx mVd$ inside the bracket. For equal masses the bracket is $1-g/3$, whose square gives the factor $1-2g/3$ again. In general,

$$E_b\approx E_0\left[1-mVd^2+\frac{m_{\rm in}Vd^2}{3}\right].$$

The leading term contains the outside mass alone, because a weakly bound electron is mostly outside. Changing the inside mass from $m$ to $m_{\rm in}$ alters the binding by the small relative amount $(m_{\rm in}-m)Vd^2/3$.

For numbers, consider a single Shockley fault. The host alternates two bilayers stacked in one sense with two in the other; the fault contains a run of three followed by a run of one. The run of three holds two adjacent cubic sites, and the run of one makes two adjacent hexagonal sites beside them, which the square well ignores. Taking the whole run of three as the well is the generous count. At about 2.5 angstrom per bilayer the run is $d=7.5$ angstrom, or 14.17 bohr, thick. Rough values for the other parameters are $m=0.3$ and $V=0.9$ eV, or 0.03307 hartree, which is of the order of the conduction-band offset between 3C-SiC and 4H-SiC. Then

$$g=0.3\times0.03307\times14.17^2\approx1.99 .$$

This is not small. Before using it, it helps to see the formula at work in a control well with the same $m$ and $d$ but a chosen depth of 0.05 eV, which does not represent a real fault. Since $g$ is proportional to $V$, it falls by a factor of 18 to 0.1107, and

$$E_0=\tfrac12(0.05\ \text{eV})(0.1107)=0.00277\ \text{eV}.$$

The first correction multiplies this by $1-0.0738$, giving 0.00256 eV. The root equation gives 0.00258 eV, and so does direct diagonalization of the Hamiltonian on a grid, which makes no use of the matching condition. The leading value is 7 percent above the full solution, and the corrected one is less than 1 percent below it. Grid energies at depths of 0.05 and 0.025 eV, extrapolated to $g=0$, give 0.664 for the correction coefficient, against the derived $2/3$.

The control well also shows the unequal roles of the two masses. Raising the inside mass alone from 0.3 to 0.4 increases the grid binding by 1.1 percent; the estimate above gives 1.2 percent. Raising the outside mass alone by the same amount increases it by 29 percent, close to the one third expected from $E_0\propto m$.

For the fault well itself the leading formula gives

$$E_0=\tfrac12(0.9\ \text{eV})(1.993)=0.897\ \text{eV},$$

almost the whole depth of the well. The first correction turns this into $-0.29$ eV, which would mean no bound state at all, although every such well has one. The expansion is useless here, and the root equation must be solved. Its root is $z=0.738$, so

$$E_b=(0.9\ \text{eV})\sin^2(0.738)\approx0.41\ \text{eV}\quad(410\ \text{meV}).$$

Grid diagonalization agrees. The leading formula is too large by a factor of 2.2. The decay length of $\psi$ is 5.6 angstrom (0.56 nm), shorter than the well is wide, which contradicts the assumption behind $E_0$. With $m$ and $d$ held fixed, the leading formula exceeds the full solution by 10 percent at $g=0.15$, which corresponds to a depth of only 0.07 eV.

The width is uncertain too, since counting bilayers does not fix exactly where the edges of an equivalent square well lie. Counting only the two cubic sites gives 5.0 angstrom instead of 7.5. With $m$ and $V$ held fixed, a width of 2.5 angstrom gives 0.087 eV (leading formula 0.100 eV), and 5.0 angstrom gives 0.26 eV (leading formula 0.40 eV). The leading formula is about 15 percent high for a well one bilayer wide and poor beyond that.

Set beside the real material, the result has the right size and no more: the choice of width alone moves it between 0.26 and 0.41 eV. The estimates below use 0.41 eV, and the escape factors, being exponential in $E_b$, would be much larger for the narrower well. Single Shockley faults in 4H-SiC are known to bind electrons by a few tenths of an electronvolt, roughly. The most serious weakness of the model is the envelope function itself. It should vary slowly over the 4H period of about 10 angstrom, yet that period is 1.8 decay lengths. A second conduction band lies roughly 0.1 eV above the first, and the binding is four times that spacing, so mixing between bands cannot be dismissed. A one-band model cannot say how far these two effects move the number; that needs a calculation of the band structure of the faulted crystal. A smaller matter is the mass inside the fault: raising it to 0.4 changes the binding from 0.41 to 0.43 eV.

Electric fields can be sized within the model. The 4H host and the cubic layer differ in spontaneous polarization, which puts a field across the fault. Take roughly 1 MV/cm inside the well and flat bands on both sides. The potential then drops by 0.075 eV across 7.5 angstrom. The field term is odd in $x$, so to first order it does not move the level. One side of the well, however, now lies lower by half the drop, 0.0375 eV, and the binding counted from that side falls by about this amount. The grid calculation gives 0.37 eV. This potential has a net step across the layer, as an inserted cubic sheet would. A single Shockley fault keeps the number of hexagonal sites of the host, so if the polarization follows that number, the drop is recovered across the hexagonal sites beside the well and no step remains. The binding then changes by about 0.03 eV, up or down according to the sign of the field. The size of the effect is therefore a few hundredths of an electronvolt, and its sign is not fixed by this model.

A blocking field in a power device acts outside the well as well and lets the electron tunnel out. With $F$ the force on the electron, the barrier at the well edge is $E_b-Fd/2$, and the semiclassical exponent is

$$S=2\int_{d/2}^{E_b/F}\sqrt{2m(E_b-Fx)}\,dx=\frac{4\sqrt{2m}}{3F}\left(E_b-\frac{Fd}{2}\right)^{3/2}.$$

At 2 MV/cm, a rough value for a device near its limit, the barrier is 0.33 eV and $S=3.6$. The escape probability per attempt is $e^{-S}$. With one attempt per round trip across the well, the lifetime is of the order of 0.1 ps. So small an exponent makes this an order of magnitude only, but it shows that in this model the fault does not hold electrons where the field is that high.

Without a strong field, thermal escape is governed by the factor $e^{-E_b/kT}$, with $k$ here the Boltzmann constant. It is $1.4\times10^{-7}$ at 300 K and $2.7\times10^{-5}$ at 450 K. These are Boltzmann factors, not rates, but they show that the model well remains deep compared with $kT$ at both temperatures.

In n-type material the trapped electrons charge the fault and deplete the host beside it. Let the donor density be $N=10^{16}$ cm$^{-3}$, the relative permittivity about 10, and the band bending as large as $E_b$ itself, which is an upper estimate. A depletion width $w$ on each side gives a bending $e^2Nw^2/(2\varepsilon)$ in SI units, where $\varepsilon$ is the permittivity, and a trapped sheet density $2Nw$. The result is $w\approx2100$ angstrom and $4.2\times10^{11}$ cm$^{-2}$. With three valleys and a rough in-plane mass of 0.4, these electrons would fill the well to less than 1 meV above its bound level at zero temperature. This is far below $kT=26$ meV at 300 K, so the trapped electrons are not degenerate. The depletion field at the fault, 0.04 MV/cm, changes the potential by about 2 meV over one decay length. At this doping, then, charging bends the bands over a long distance but hardly alters the binding measured from the band edge next to the fault. The complete set of values is in the numerical output below.

## Computed results

```
INPUTS (rough or chosen)
mass along c: 0.3 electron masses
fault well depth: 0.9 eV
fault well width: 7.5 angstrom
control well depth: 0.05 eV
SHALLOW CONTROL
g: 0.1107
leading binding: 0.002768 eV
with first correction: 0.002564 eV
matching-equation binding: 0.00258 eV
finite-difference binding: 0.00258 eV
correction coefficient from grid: 0.6642
change, inside mass 0.3 to 0.4: 1.09 percent
change, outside mass 0.3 to 0.4: 29.1 percent
FAULT WELL
depth in atomic units: 0.03307 hartree
width in atomic units: 14.17 bohr
g: 1.993
root z: 0.7383
leading binding: 0.8969 eV
with first correction: -0.2949 eV
matching-equation binding: 0.4077 eV
same binding: 407.7 meV
finite-difference binding: 0.4077 eV
leading / matching: 2.2
decay length of psi: 5.581 angstrom
same decay length: 0.5581 nm
g for 10 percent error: 0.1521
depth for 10 percent error: 0.06869 eV
g where second state appears: 4.935
width 2.5 angstrom: leading 0.100 eV, matching 0.087 eV
width 5.0 angstrom: leading 0.399 eV, matching 0.256 eV
width 7.5 angstrom: leading 0.897 eV, matching 0.408 eV
NEGLECTED EFFECTS, FAULT WELL
4H period / decay length: 1.79
second band spacing, rough input: 0.1 eV
binding / band spacing: 4.08
binding, inside mass 0.4: 0.4291 eV
built-in field, rough input: 1 MV/cm
binding with built-in field: 0.3711 eV
blocking field, rough input: 2 MV/cm
tunnelling barrier at well edge: 0.333 eV
tunnelling exponent: 3.59
tunnelling lifetime, order only: 72 fs
T = 300 K: kT 0.0259 eV, exp(-E_b/kT) 1.42e-07
T = 450 K: kT 0.0388 eV, exp(-E_b/kT) 2.72e-05
donor density, rough input: 1e+16 cm^-3
relative permittivity 10, valleys 3, in-plane mass 0.4 (rough inputs)
largest sheet density in well: 4.25e+11 cm^-2
filling energy at zero temperature: 0.00085 eV
depletion width each side: 2.12e+03 angstrom
depletion field at the well: 0.038 MV/cm
```
